# Cahn Kinetics: Nucleation on Random Planes and the Falling Avrami Exponent: a numerical check

```python
"""
Crystallization by continuous nucleation on randomly placed planes (Cahn).

Result under test: the transformed fraction is X = 1 - exp(-Xe), with
    Xe = 2 S G t F(a),  F(a) = integral_0^1 [1 - exp(-pi a^3 f(u))] du,
    f(u) = u^2 (1 - 2u/3),  a = (I G^2)^(1/3) t,
and the local Avrami exponent n = d ln Xe / d ln t falls from 4 to 1.

S: plane area per volume; I: nucleation rate per plane area; G: growth speed;
t: time; u = 1 - y/(G t), y being the distance from a plane;
sigma = S (G/I)^(1/3): dimensionless density of planes.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as charge


def shape(u):
    return u * u * (1.0 - 2.0 * u / 3.0)


def integrate_unit(func, K):
    """Integral over 0..1, split where exp(-K f) has died out."""
    split = 8.0 / np.sqrt(K)
    edges = [0.0, split, 1.0] if split < 1.0 else [0.0, 1.0]
    return sum(quad(func, lo, hi, epsabs=1e-14, epsrel=1e-10, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def layer_factor(a):
    K = np.pi * a**3
    return integrate_unit(lambda u: -np.expm1(-K * shape(u)), K)


def exponent(a):
    K = np.pi * a**3
    top = integrate_unit(lambda u: K * shape(u) * np.exp(-K * shape(u)), K)
    return 1.0 + 3.0 * top / layer_factor(a)


def plane_coverage(a):
    return -np.expm1(-np.pi * a**3 / 3.0)


def extended_fraction(S, I, G, t):
    return 2.0 * S * G * t * layer_factor((I * G**2)**(1 / 3) * t)


def extended_from_discs(S, I, G, t):
    """Nested quadrature of the disc areas, without the closed forms."""
    def covered(y):
        mean = quad(lambda tau: I * np.pi * (G**2 * (t - tau)**2 - y**2),
                    0.0, t - y / G, epsabs=1e-13, epsrel=1e-11)[0]
        return -np.expm1(-mean)
    return 2.0 * S * quad(covered, 0.0, G * t, epsabs=1e-12,
                          epsrel=1e-10, limit=200)[0]


# ---- Test: quadrature from the definition, and its logarithmic slope ----
for S, I, G, t in [(0.3, 0.7, 1.3, 0.4), (0.3, 0.7, 1.3, 1.2),
                   (0.3, 0.7, 1.3, 3.0)]:
    direct = extended_from_discs(S, I, G, t)
    assert abs(direct / extended_fraction(S, I, G, t) - 1) < 1e-7
    step = 1e-3
    slope = np.log(extended_from_discs(S, I, G, t * np.exp(step))
                   / extended_from_discs(S, I, G, t * np.exp(-step)))
    assert abs(slope / (2 * step) - exponent((I * G**2)**(1 / 3) * t)) < 1e-4

# ---- Test: early and late expansions ----
early_ratio = (extended_from_discs(0.3, 0.7, 1.3, 0.02)
               / (np.pi / 3 * 0.3 * 0.7 * 1.3**3 * 0.02**4))
assert abs(early_ratio - 1) < 1e-4
early_coefficient = (4 - exponent(0.05)) / 0.05**3
assert abs(early_coefficient - 13 * np.pi / 35) < 0.005
for a in (4.0, 10.0, 30.0):
    expansion = 1 - 0.5 * a**-1.5 - 1 / (3 * np.pi * a**3)
    assert abs(layer_factor(a) - expansion) < 0.1 * a**-4.5
late_coefficient = (exponent(50.0) - 1) * 50.0**1.5
assert abs(late_coefficient - 0.75) < 0.005

# ---- Test: strict fall, and its explanation by a covariance ----
a_grid = np.geomspace(0.05, 50.0, 80)
n_grid = np.array([exponent(a) for a in a_grid])
assert np.all(np.diff(n_grid) < 0) and n_grid.max() < 4 and n_grid.min() > 1
for K in (0.5, 5.0, 50.0):
    def weight(u):
        return 2 * u * (1 - u)**2 * np.exp(-K * shape(u))

    def weighted_m(u):  # weight times m(u), with the pole cancelled
        return shape(u) * np.exp(-K * shape(u))
    norm = integrate_unit(weight, K)
    mean_m = integrate_unit(weighted_m, K) / norm
    mean_f = integrate_unit(lambda u: weight(u) * shape(u), K) / norm
    mean_mf = integrate_unit(lambda u: weighted_m(u) * shape(u), K) / norm

    def q_of(K_value):
        return (exponent((K_value / np.pi)**(1 / 3)) - 1) / 3
    dK = 1e-3 * K
    q_slope = (q_of(K + dK) - q_of(K - dK)) / (2 * dK)
    assert abs(mean_m - q_of(K)) < 1e-7
    assert abs(q_slope + (mean_mf - mean_m * mean_f)) < 1e-5 * abs(q_slope)

# ---- Test: simulation in three dimensions, units I = G = 1 ----
rng = np.random.default_rng(7)
trials, S_sim = 20000, 0.5
sim_times = np.array([0.7, 1.1, 1.6])
radius = sim_times[-1]      # nothing outside this ball can reach the origin
hits = np.zeros(3)
area_sum, born, suppressed = 0.0, 0, 0
for _ in range(trials):
    places, births = [], []
    for _plane in range(rng.poisson(2 * S_sim * radius)):
        frame = rng.normal(size=(2, 3))
        normal = frame[0] / np.sqrt(frame[0] @ frame[0])
        e1 = frame[1] - (frame[1] @ normal) * normal
        e1 /= np.sqrt(e1 @ e1)
        e2 = np.array([normal[1] * e1[2] - normal[2] * e1[1],
                       normal[2] * e1[0] - normal[0] * e1[2],
                       normal[0] * e1[1] - normal[1] * e1[0]])
        distance = radius * rng.random()
        area = np.pi * (radius**2 - distance**2)
        area_sum += area
        count = rng.poisson(area * radius)
        r = np.sqrt(area / np.pi * rng.random(count))
        angle = 2 * np.pi * rng.random(count)
        places.append(distance * normal + np.outer(r * np.cos(angle), e1)
                      + np.outer(r * np.sin(angle), e2))
        births.append(radius * rng.random(count))
    if not places:
        continue
    tau = np.concatenate(births)
    if tau.size == 0:
        continue
    order = np.argsort(tau)
    tau, x = tau[order], np.concatenate(places)[order]
    gap = x[:, None, :] - x[None, :, :]
    swallowed = (np.sqrt((gap**2).sum(axis=2))
                 < tau[:, None] - tau[None, :])
    real = np.ones(tau.size, dtype=bool)
    for i in range(1, tau.size):
        real[i] = not (swallowed[i, :i] & real[:i]).any()
    arrival = tau + np.sqrt((x**2).sum(axis=1))
    with_phantoms = arrival.min() <= sim_times
    only_real = arrival[real].min() <= sim_times
    assert np.array_equal(with_phantoms, only_real)
    hits += only_real
    born += tau.size
    suppressed += tau.size - real.sum()
X_sim = hits / trials
X_theory = np.array([-np.expm1(-extended_fraction(S_sim, 1, 1, t))
                     for t in sim_times])
sim_error = np.sqrt(X_theory * (1 - X_theory) / trials)
assert np.all(np.abs(X_sim - X_theory) < 4 * sim_error)
S_measured = area_sum / (trials * 4 / 3 * np.pi * radius**3)
assert abs(S_measured / S_sim - 1) < 0.03

print("Simulation, units I = G = 1, S = 0.5;", trials, "trials")
print(f"  plane area per volume, measured: {S_measured:.4f}")
print(f"  share of nuclei suppressed in crystal: {suppressed / born:.3f}")
for t, xs, xt, err in zip(sim_times, X_sim, X_theory, sim_error):
    print(f"  t={t:.1f}: X simulated {xs:.4f}, formula {xt:.4f},"
          f" std error {err:.4f}")
print(f"Early (4-n)/a^3: {early_coefficient:.4f};"
      f" 13 pi/35 = {13 * np.pi / 35:.4f}")
print(f"Late (n-1)a^1.5 at a=50: {late_coefficient:.4f}; limit 0.75")
for cover in (0.5, 0.99):
    a_cover = (-3 * np.log(1 - cover) / np.pi)**(1 / 3)
    print(f"Plane coverage {cover:.2f}: a = {a_cover:.3f},"
          f" n = {exponent(a_cover):.3f}")


# ---- Which exponent is seen at half transformation ----
def a_at_fraction(sigma, X):
    target = -np.log1p(-X)
    return brentq(lambda a: 2 * sigma * a * layer_factor(a) - target,
                  1e-3, 1e4, xtol=1e-12)


print("At X = 0.5, for several sigma (dimensionless):")
half_exponents = []
for sigma in (0.001, 0.01, 0.1, 1.0, 10.0, 100.0):
    a_half = a_at_fraction(sigma, 0.5)
    half_exponents.append(exponent(a_half))
    print(f"  sigma={sigma:g}: a={a_half:.3f},"
          f" coverage={plane_coverage(a_half):.4f},"
          f" n={half_exponents[-1]:.3f}")
assert half_exponents[0] < 1.01 and half_exponents[-1] > 3.9
assert np.all(np.diff(half_exponents) > 0)

# ---- Worked example: rough or assumed values, nm and s ----
G, I, S = 1.0, 1e-5, 0.002
thickness, temperature, barrier = 1000.0, 423.0, 2.5
bulk_rate, delay = 1e-11, 20.0
time_unit = (I * G**2)**(-1 / 3)
length_unit = (G / I)**(1 / 3)
sigma = S * length_unit
print(f"Inputs: G={G:g} nm/s, I={I:g} nm^-2 s^-1, S={S:g} nm^-1")
print(f"  film {thickness:g} nm, T={temperature:g} K,"
      f" barrier {barrier:g} eV")
print(f"Time unit (I G^2)^(-1/3): {time_unit:.2f} s")
print(f"Length unit (G/I)^(1/3): {length_unit:.2f} nm; sigma={sigma:.4f}")
for t in (10.0, 20.0, 50.0, 100.0, 200.0, 400.0, 800.0):
    a = t / time_unit
    Xe = extended_fraction(S, I, G, t)
    print(f"  t={t:.0f} s: a={a:.3f}, coverage={plane_coverage(a):.4f},"
          f" Xe={Xe:.5f}, X={-np.expm1(-Xe):.5f}, n={exponent(a):.3f}")
t10, t_half, t90 = [time_unit * a_at_fraction(sigma, X)
                    for X in (0.1, 0.5, 0.9)]
n_half = exponent(t_half / time_unit)
avrami_slope = (np.log(np.log(0.1) / np.log(0.9)) / np.log(t90 / t10))
print(f"Times for X=0.1, 0.5, 0.9: {t10:.1f}, {t_half:.1f}, {t90:.1f} s")
print(f"n at half-time: {n_half:.3f};"
      f" Avrami slope X=0.1 to 0.9: {avrami_slope:.3f}")
lag = G * t_half * (1 - layer_factor(t_half / time_unit))
lag_leading = 1 / (2 * np.sqrt(I * t_half))
assert abs(lag / lag_leading - 1) < 0.1   # next term is a few per cent
print(f"Layer lag at half-time: {lag:.2f} nm;"
      f" 1/(2 sqrt(I t)) = {lag_leading:.2f} nm")
print(f"X at half-time if planes were covered from t=0:"
      f" {-np.expm1(-2 * S * G * t_half):.4f}")


# ---- Size of the neglected effects ----
def mean_events(y, t):
    u = np.clip(1 - np.abs(y) / (G * t), 0, None)
    return np.pi * I * G**2 * t**3 * shape(u)


def regular_fraction(t):
    spacing = 1 / S
    y = (np.arange(20000) + 0.5) / 20000 * spacing
    total = sum(mean_events(y - m * spacing, t) for m in range(-3, 5))
    return 1 - np.exp(-total).mean()


bulk_extra = np.pi / 3 * bulk_rate * G**3 * t_half**4
print(f"Neglected effects, at the half-time {t_half:.1f} s:")
print(f"  bulk nucleation {bulk_rate:g} nm^-3 s^-1 adds to Xe:"
      f" {bulk_extra:.4f} ({100 * bulk_extra / np.log(2):.1f} %)")
print(f"  delay {delay:g} s: n on the clock"
      f" {n_half * (t_half + delay) / t_half:.3f}")
assert G * t_half < thickness   # planes normal to the film: a face point loses half a disc
X_face = -np.expm1(-extended_fraction(S, I / 2, G, t_half))
print(f"  X at a passive film face (half the nuclei): {X_face:.4f}")
depth = (np.arange(20000) + 0.5) / 20000 * thickness
open_share = np.exp(-mean_events(depth, t_half)
                    - mean_events(thickness - depth, t_half)).mean()
print(f"  X if both faces nucleate like the planes:"
      f" {1 - 0.5 * open_share:.4f}")
X_regular = regular_fraction(t_half)
log_step = 1e-3
n_regular = np.log(np.log1p(-regular_fraction(t_half * np.exp(log_step)))
                   / np.log1p(-regular_fraction(t_half * np.exp(-log_step)))
                   ) / (2 * log_step)
assert X_regular > 0.5 and n_regular > n_half
print(f"  regular spacing 1/S = {1 / S:.0f} nm: X={X_regular:.4f},"
      f" n={n_regular:.3f}")
barrier_K = barrier * charge / k_boltzmann
gain = np.exp(barrier_K * (1 / temperature - 1 / (temperature + 1))) - 1
print(f"  1 K hotter: both rates rise by {100 * gain:.1f} %")
slowdown = np.exp(barrier_K * (1 / 358.0 - 1 / temperature))
print(f"  Arrhenius half-time at 358 K: {t_half * slowdown:.2e} s"
      f" = {t_half * slowdown / 86400:.0f} days")
print("ALL CHECKS PASSED")
```

Output:

```
Simulation, units I = G = 1, S = 0.5; 20000 trials
  plane area per volume, measured: 0.4996
  share of nuclei suppressed in crystal: 0.447
  t=0.7: X simulated 0.1046, formula 0.1046, std error 0.0022
  t=1.1: X simulated 0.3826, formula 0.3846, std error 0.0034
  t=1.6: X simulated 0.6823, formula 0.6788, std error 0.0033
Early (4-n)/a^3: 1.1668; 13 pi/35 = 1.1669
Late (n-1)a^1.5 at a=50: 0.7520; limit 0.75
Plane coverage 0.50: a = 0.871, n = 3.320
Plane coverage 0.99: a = 1.638, n = 1.713
At X = 0.5, for several sigma (dimensionless):
  sigma=0.001: a=346.600, coverage=1.0000, n=1.000
  sigma=0.01: a=34.742, coverage=1.0000, n=1.004
  sigma=0.1: a=3.733, coverage=1.0000, n=1.120
  sigma=1: a=0.981, coverage=0.6279, n=3.081
  sigma=10: a=0.514, coverage=0.1325, n=3.846
  sigma=100: a=0.286, coverage=0.0242, n=3.973
Inputs: G=1 nm/s, I=1e-05 nm^-2 s^-1, S=0.002 nm^-1
  film 1000 nm, T=423 K, barrier 2.5 eV
Time unit (I G^2)^(-1/3): 46.42 s
Length unit (G/I)^(1/3): 46.42 nm; sigma=0.0928
  t=10 s: a=0.215, coverage=0.0104, Xe=0.00021, X=0.00021, n=3.988
  t=20 s: a=0.431, coverage=0.0804, Xe=0.00325, X=0.00324, n=3.908
  t=50 s: a=1.077, coverage=0.7299, Xe=0.08496, X=0.08145, n=2.854
  t=100 s: a=2.154, coverage=1.0000, Xe=0.33127, X=0.28199, n=1.345
  t=200 s: a=4.309, coverage=1.0000, Xe=0.75413, X=0.52958, n=1.094
  t=400 s: a=8.618, coverage=1.0000, Xe=1.56811, X=0.79156, n=1.031
  t=800 s: a=17.235, coverage=1.0000, Xe=3.17757, X=0.95831, n=1.011
Times for X=0.1, 0.5, 0.9: 54.1, 185.2, 582.2 s
n at half-time: 1.107; Avrami slope X=0.1 to 0.9: 1.298
Layer lag at half-time: 11.95 nm; 1/(2 sqrt(I t)) = 11.62 nm
X at half-time if planes were covered from t=0: 0.5233
Neglected effects, at the half-time 185.2 s:
  bulk nucleation 1e-11 nm^-3 s^-1 adds to Xe: 0.0123 (1.8 %)
  delay 20 s: n on the clock 1.226
  X at a passive film face (half the nuclei): 0.4895
  X if both faces nucleate like the planes: 0.6733
  regular spacing 1/S = 500 nm: X=0.6931, n=2.116
  1 K hotter: both rates rise by 17.6 %
  Arrhenius half-time at 358 K: 4.74e+07 s = 549 days
ALL CHECKS PASSED
```
